# Permittivity of a high-k film with spherical pores: a numerical check

```python
"""Maxwell Garnett permittivity of a film with spherical pores.

Result under test:
  k = eh*(ei + 2*eh + 2*f*(ei-eh)) / (ei + 2*eh - f*(ei-eh))
eh: relative permittivity of the dense host; ei: that of the pore;
f: pore volume fraction; k: effective relative permittivity.
For eh = 20, ei = 1, f = 0.05 this should be about 18.6.
The independent road is a three-dimensional solution of Laplace's
equation in a cubic cell holding one pore between two electrodes.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags

HOST, PORE, FRACTION = 20.0, 1.0, 0.05


def maxwell_garnett(f, eh=HOST, ei=PORE):
    return eh * (ei + 2*eh + 2*f*(ei-eh)) / (ei + 2*eh - f*(ei-eh))


def pore_field_ratio(f, eh=HOST, ei=PORE):
    """Field in the pore divided by the mean field of the film."""
    b = 3*eh / (ei + 2*eh)
    return b / (1 - f + f*b)


def bruggeman(f):
    def balance(k):
        return (f*(PORE-k)/(PORE+2*k) + (1-f)*(HOST-k)/(HOST+2*k))
    return brentq(balance, PORE, HOST)


def sphere_radius(f):
    """Radius in a cubic cell of unit side."""
    return (3*f/(4*np.pi))**(1/3)


def solve_cell(n, a, c, zc=0.5):
    """Quarter of a unit cell; spheroid semi-axes a (lateral), c (along field).

    Electrodes at z = 0 and z = 1 carry potentials 0 and 1.
    Returns effective permittivity and mean field deep inside the pore.
    """
    h, nz, m = 0.5/n, 2*n, 4
    sub = ((np.arange(m) + 0.5)/m - 0.5)*h

    def shape(x, y, z):
        return ((x[:, None, None]**2 + y[None, :, None]**2)/a**2
                + (z[None, None, :] - zc)**2/c**2)

    def link_permittivity(x, y, z, axis):
        # series average along each link, parallel average across it
        total = 0.0
        for s in sub:
            for t in sub:
                inverse = 0.0
                for u in sub:
                    shift = [s, t]
                    shift.insert(axis, u)
                    inside = shape(x+shift[0], y+shift[1], z+shift[2]) < 1
                    inverse = inverse + np.where(inside, 1/PORE, 1/HOST)
                total = total + m/inverse
        return total/m**2

    centre = (np.arange(n) + 0.5)*h
    face = np.arange(1, n)*h
    znode = np.arange(1, nz)*h
    zlink = (np.arange(nz) + 0.5)*h
    gx = link_permittivity(face, centre, znode, 0)
    gy = gx.transpose(1, 0, 2)
    gz = link_permittivity(centre, centre, zlink, 2)

    size = n*n*(nz-1)
    idx = np.arange(size).reshape(n, n, nz-1)
    links = [(idx[:-1], idx[1:], gx), (idx[:, :-1], idx[:, 1:], gy),
             (idx[:, :, :-1], idx[:, :, 1:], gz[:, :, 1:-1])]
    p = np.concatenate([item[0].ravel() for item in links])
    q = np.concatenate([item[1].ravel() for item in links])
    g = np.concatenate([item[2].ravel() for item in links])
    diagonal = np.bincount(p, g, size) + np.bincount(q, g, size)
    diagonal[idx[:, :, 0]] += gz[:, :, 0]
    diagonal[idx[:, :, -1]] += gz[:, :, -1]
    off = coo_matrix((g, (p, q)), shape=(size, size)).tocsr()
    matrix = (diags(diagonal) - off - off.T).tocsr()
    source = np.zeros(size)
    source[idx[:, :, -1]] = gz[:, :, -1]

    # preconditioned conjugate gradients, started from a uniform field
    phi = np.broadcast_to(znode, (n, n, nz-1)).ravel().copy()
    residual = source - matrix @ phi
    scaled = residual/diagonal
    direction = scaled.copy()
    rho = residual @ scaled
    goal = 1e-8*np.linalg.norm(source)
    for _ in range(3000):
        if np.linalg.norm(residual) < goal:
            break
        image = matrix @ direction
        step = rho/(direction @ image)
        phi += step*direction
        residual -= step*image
        scaled = residual/diagonal
        rho_new = residual @ scaled
        direction = scaled + (rho_new/rho)*direction
        rho = rho_new
    assert np.linalg.norm(residual) < goal

    full = np.zeros((n, n, nz+1))
    full[:, :, 1:-1] = phi.reshape(n, n, nz-1)
    full[:, :, -1] = 1.0
    field = np.diff(full, axis=2)/h
    deep = shape(centre, centre, zlink) < 0.5
    return np.array([(gz*field).mean(), field[deep].mean()])


def extrapolated(a, c, zc=0.5):
    """Remove the leading error, linear in grid spacing."""
    coarse, fine = solve_cell(20, a, c, zc), solve_cell(40, a, c, zc)
    return 2*fine - coarse, fine


# Sphere in a uniform host field: solve the two matching conditions.
eh, ei, f, B, C = sp.symbols("eh ei f B C", positive=True)
match = sp.solve([sp.Eq(B, 1-C), sp.Eq(ei*B, eh*(1+2*C))],
                 [B, C], dict=True)
if not match:  # positivity of C is not guaranteed, so use plain symbols
    B, C = sp.symbols("B C")
    match = sp.solve([sp.Eq(B, 1-C), sp.Eq(ei*B, eh*(1+2*C))],
                     [B, C], dict=True)
inside = match[0][B]
assert sp.simplify(inside - 3*eh/(ei+2*eh)) == 0
assert sp.simplify(match[0][C] - (ei-eh)/(ei+2*eh)) == 0

# Ratio of averages must give the closed mixing formula.
mean_d = (1-f)*eh + f*ei*inside
mean_e = 1-f + f*inside
assert sp.simplify(mean_d/mean_e - maxwell_garnett(f, eh, ei)) == 0
slope = sp.diff(mean_d/mean_e, f).subs(f, 0)
assert sp.simplify(slope + 3*eh*(eh-ei)/(2*eh+ei)) == 0
assert abs(maxwell_garnett(0.0) - HOST) < 1e-12
assert abs(maxwell_garnett(1.0) - PORE) < 1e-12

# Field solutions at the stated porosity and at a more demanding one.
k = maxwell_garnett(FRACTION)
ratio = pore_field_ratio(FRACTION)
radius = sphere_radius(FRACTION)
cell5, fine5 = extrapolated(radius, radius)
r20 = sphere_radius(0.20)
cell20, fine20 = extrapolated(r20, r20)
k20 = maxwell_garnett(0.20)
# Tolerances allow for the stepped grid at the curved pore surface.
assert abs(cell5[0] - k) < 0.05
assert abs(cell20[0] - k20) < 0.12
assert abs(cell5[1] - ratio) < 0.04
assert abs(cell20[1] - pore_field_ratio(0.20)) < 0.04
assert abs(cell20[0] - bruggeman(0.20)) > 0.2
assert abs(k - 18.6) < 0.05

linear = HOST*(1 - 3*FRACTION*(HOST-PORE)/(2*HOST+PORE))
volume_average = (1-FRACTION)*HOST + FRACTION*PORE
assert k < volume_average

# Worked film: rough regime of hafnium oxide, with chosen dimensions.
thickness_nm, diameter_nm, bias_v = 10.0, 1.0, 1.0
k_sio2 = 3.9


def capacitance(kr):
    """Capacitance density in uF/cm2."""
    return epsilon_0*kr/(thickness_nm*1e-9)*100


mean_field = bias_v/thickness_nm*10   # V/nm to MV/cm
peak_field = ratio*mean_field
breakdown = 4.0                       # rough, MV/cm

# Neglected effects.
lateral = radius*2**(1/3)
flat = extrapolated(lateral, lateral/2)[0][0]
touch = extrapolated(radius, radius, radius)[0][0]
cell_nm = diameter_nm/(2*radius)
edge_share = 2*cell_nm/thickness_nm
k_edge = 1/(edge_share/touch + (1-edge_share)/k)
k_half = 2/(1/HOST + 1/maxwell_garnett(2*FRACTION))
blur_nm = 0.05
f_blur = FRACTION*(1 + 2*blur_nm/diameter_nm)**3
water = 80.0                          # rough bulk value
k_wet = maxwell_garnett(FRACTION, HOST, water)
oxide_nm = 0.5
k_stack = (thickness_nm+oxide_nm)/(thickness_nm/k + oxide_nm/k_sio2)
leakage, frequency = 1e-7, 1e5        # A/cm2, Hz
conductivity = leakage*1e4/(bias_v/(thickness_nm*1e-9))
loss = conductivity/(2*np.pi*frequency*epsilon_0*k)

print(f"host permittivity: {HOST:.1f}")
print(f"pore permittivity: {PORE:.1f}")
print(f"pore volume fraction: {FRACTION:.3f}")
print(f"numerator bracket: {PORE+2*HOST+2*FRACTION*(PORE-HOST):.2f}")
print(f"denominator bracket: {PORE+2*HOST-FRACTION*(PORE-HOST):.2f}")
print(f"Maxwell Garnett permittivity: {k:.3f}")
print(f"relative reduction: {100*(1-k/HOST):.2f} %")
print(f"dilute linear law: {linear:.3f}")
print(f"volume average: {volume_average:.3f}")
print(f"Bruggeman, 5% pores: {bruggeman(FRACTION):.3f}")
print(f"field solver, 5%, fine grid: {fine5[0]:.3f}")
print(f"field solver, 5%, extrapolated: {cell5[0]:.3f}")
print(f"Maxwell Garnett, 20% pores: {k20:.3f}")
print(f"field solver, 20%, fine grid: {fine20[0]:.3f}")
print(f"field solver, 20%, extrapolated: {cell20[0]:.3f}")
print(f"Bruggeman, 20% pores: {bruggeman(0.20):.3f}")
print(f"pore field / host field: {3*HOST/(PORE+2*HOST):.4f}")
print(f"pore field / mean field, formula: {ratio:.4f}")
print(f"pore field / mean field, solver: {cell5[1]:.4f}")
print(f"same at 20%, formula: {pore_field_ratio(0.20):.4f}")
print(f"same at 20%, solver: {cell20[1]:.4f}")
print(f"film thickness: {thickness_nm:.1f} nm")
print(f"pore diameter: {diameter_nm:.1f} nm")
print(f"applied voltage: {bias_v:.1f} V")
print(f"capacitance, dense: {capacitance(HOST):.4f} uF/cm2")
print(f"capacitance, porous: {capacitance(k):.4f} uF/cm2")
print(f"SiO2 reference permittivity: {k_sio2:.1f}")
print(f"equivalent oxide, dense: {k_sio2*thickness_nm/HOST:.3f} nm")
print(f"equivalent oxide, porous: {k_sio2*thickness_nm/k:.3f} nm")
print(f"mean field: {mean_field:.3f} MV/cm")
print(f"field in pore and at its equator: {peak_field:.3f} MV/cm")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print(f"breakdown field / equator field: {breakdown/peak_field:.2f}")
print(f"k, aligned flat pores, aspect 2 (solver): {flat:.2f}")
print(f"k of one cell, pore touching electrode: {touch:.2f}")
print(f"cubic cell side: {cell_nm:.2f} nm")
print(f"film k, both edge layers touching: {k_edge:.2f}")
print(f"film k, all pores in one half: {k_half:.2f}")
print(f"assumed pore radius error: {blur_nm:.2f} nm")
print(f"pore fraction with larger radius: {f_blur:.4f}")
print(f"k with larger radius: {maxwell_garnett(f_blur):.2f}")
print(f"rough permittivity of bulk water: {water:.0f}")
print(f"k with water-filled pores: {k_wet:.2f}")
print(f"interfacial SiO2 thickness: {oxide_nm:.1f} nm")
print(f"apparent k of whole stack: {k_stack:.2f}")
print(f"chosen leakage: {leakage:.1e} A/cm2")
print(f"test frequency: {frequency/1e3:.0f} kHz")
print(f"leakage loss tangent: {loss:.1e}")
print("OK")
```

It prints:

```
host permittivity: 20.0
pore permittivity: 1.0
pore volume fraction: 0.050
numerator bracket: 39.10
denominator bracket: 41.95
Maxwell Garnett permittivity: 18.641
relative reduction: 6.79 %
dilute linear law: 18.610
volume average: 19.050
Bruggeman, 5% pores: 18.612
field solver, 5%, fine grid: 18.616
field solver, 5%, extrapolated: 18.643
Maxwell Garnett, 20% pores: 14.911
field solver, 20%, fine grid: 14.847
field solver, 20%, extrapolated: 14.899
Bruggeman, 20% pores: 14.490
pore field / host field: 1.4634
pore field / mean field, formula: 1.4303
pore field / mean field, solver: 1.4338
same at 20%, formula: 1.3393
same at 20%, solver: 1.3433
film thickness: 10.0 nm
pore diameter: 1.0 nm
applied voltage: 1.0 V
capacitance, dense: 1.7708 uF/cm2
capacitance, porous: 1.6505 uF/cm2
SiO2 reference permittivity: 3.9
equivalent oxide, dense: 1.950 nm
equivalent oxide, porous: 2.092 nm
mean field: 1.000 MV/cm
field in pore and at its equator: 1.430 MV/cm
rough breakdown field: 4.0 MV/cm
breakdown field / equator field: 2.80
k, aligned flat pores, aspect 2 (solver): 18.14
k of one cell, pore touching electrode: 18.73
cubic cell side: 2.19 nm
film k, both edge layers touching: 18.68
film k, all pores in one half: 18.58
assumed pore radius error: 0.05 nm
pore fraction with larger radius: 0.0666
k with larger radius: 18.20
rough permittivity of bulk water: 80
k with water-filled pores: 21.54
interfacial SiO2 thickness: 0.5 nm
apparent k of whole stack: 15.80
chosen leakage: 1.0e-07 A/cm2
test frequency: 100 kHz
leakage loss tangent: 9.6e-08
OK
```
